\section*{Saturated flat-band shift from a polarisable phosphosilicate layer}

A metal gate, a phosphosilicate glass (PSG) of thickness $t_g$, an oxide of thickness $t_o$ and a silicon substrate are stacked in that order. The glass responds to a field in two ways. Its fast response is contained in the permittivity $\varepsilon_g$. Its slow response is a further polarisation $P$, which builds up under stress until
\begin{equation}
P=\chi\,\varepsilon_0E_g ,
\label{eq:slow}
\end{equation}
where $E_g$ is the field in the glass and $\chi>0$ is the dimensionless slow susceptibility. The oxide has permittivity $\varepsilon_{ox}$ and no slow response. Both permittivities are absolute, so each contains the factor $\varepsilon_0$.

\subsection*{Conventions and target}

\begin{itemize}
\item Fields, displacement and polarisation count as positive when they point from the gate to the silicon.
\item $V$ is the voltage across the two dielectrics together, positive when the gate side is at the higher potential. Band bending in the silicon and the work-function difference are not part of $V$.
\item \emph{Saturated} means that the stress lasts until $P$ no longer changes in time. It does not mean that $P$ ceases to be proportional to the field.
\item \emph{Frozen in} means that $P$ keeps its stressed value while the flat-band voltage is read.
\item Before the stress $P=0$. The dielectrics contain no free charge and do not leak, and the silicon surface carries no charge at flat band.
\end{itemize}

The work-function difference is the same before and after stress, so it cancels in the shift $\Delta V_{FB}$. The shift is therefore the voltage across the dielectrics at flat band with $P$ frozen in. The aim is to show that
\begin{equation}
\Delta V_{FB}=-\frac{P\,t_g}{\varepsilon_g}
=-\frac{\chi\,\varepsilon_0\,\varepsilon_{ox}\,t_g\,V}
{\varepsilon_g\left[\varepsilon_{ox}t_g+(\varepsilon_g+\chi\varepsilon_0)\,t_o\right]} .
\label{eq:target}
\end{equation}

\subsection*{Route 1: follow the fields}

\paragraph{Pause and predict.} During the stress, which quantity has the same value in the glass and in the oxide: the field or the displacement?

It is the displacement. Gauss's law makes its normal component continuous across an interface without free charge. In the glass the displacement is $\varepsilon_gE_g+P$, and in the oxide it is $\varepsilon_{ox}E_o$. With \eqref{eq:slow},
\begin{equation}
(\varepsilon_g+\chi\varepsilon_0)E_g=\varepsilon_{ox}E_o .
\label{eq:cont}
\end{equation}
The two voltage drops add up to the stress:
\begin{equation}
E_gt_g+E_ot_o=V .
\label{eq:sum}
\end{equation}
Take $E_o$ from \eqref{eq:cont}, insert it in \eqref{eq:sum} and solve for the glass field:
\begin{equation}
E_g=\frac{\varepsilon_{ox}V}{\varepsilon_{ox}t_g+(\varepsilon_g+\chi\varepsilon_0)t_o} .
\label{eq:eg}
\end{equation}

\paragraph{Pause and predict.} The voltage is held constant while the slow polarisation develops. Does the magnitude of the glass field rise, fall or stay the same?

It falls. At the start of the stress $P=0$, and the glass field is \eqref{eq:eg} with $\chi=0$. At saturation the denominator is larger by $\chi\varepsilon_0t_o$. Part of the voltage has moved from the glass to the oxide. The saturated polarisation must be calculated from this reduced field:
\begin{equation}
P=\frac{\chi\varepsilon_0\varepsilon_{ox}V}{\varepsilon_{ox}t_g+(\varepsilon_g+\chi\varepsilon_0)t_o} .
\label{eq:p}
\end{equation}

Now remove the stress, keep $P$, and adjust the gate to flat band.

\paragraph{Pause and predict.} The field in the silicon is now zero. Is the field also zero in the oxide? And in the glass?

With no field in the silicon and no charge at its surface, the displacement in the oxide is zero, and so is $E_o$. Continuity makes the displacement in the glass zero as well. But that displacement contains the frozen polarisation:
\begin{equation}
\varepsilon_gE_g+P=0
\quad\Longrightarrow\quad
E_g=-\frac{P}{\varepsilon_g} .
\label{eq:flat}
\end{equation}
So the glass retains a field opposed to $P$. The permittivity here is $\varepsilon_g$ alone, because the slow part can no longer respond. The voltage across the dielectrics is
\begin{equation}
\Delta V_{FB}=E_gt_g+0\cdot t_o=-\frac{P\,t_g}{\varepsilon_g} ,
\label{eq:read}
\end{equation}
and insertion of \eqref{eq:p} gives \eqref{eq:target}.

\subsection*{Route 2: minimise a free energy}

This route starts from energies per unit area. Let the gate carry free charge $\sigma$ per area and the silicon $-\sigma$. By Gauss's law the displacement is $\sigma$ in both layers, so the field is $(\sigma-P)/\varepsilon_g$ in the glass and $\sigma/\varepsilon_{ox}$ in the oxide. Treat $\sigma$ and $P$ as independent variables, without using \eqref{eq:slow} or \eqref{eq:sum}.

The stored free energy has three parts: the field and fast polarisation of the glass, the restoring energy of its slow polarisation, and the energy of the oxide. Let the restoring energy per volume be $P^2/(2\chi\varepsilon_0)$. Then
\begin{equation}
W(\sigma,P)=\frac{t_g(\sigma-P)^2}{2\varepsilon_g}
+\frac{t_gP^2}{2\chi\varepsilon_0}
+\frac{t_o\sigma^2}{2\varepsilon_{ox}} .
\label{eq:w}
\end{equation}

\paragraph{Pause and predict.} The source holds the voltage at $V$. Should $W$ itself be minimised?

No. The source does work $V\sigma$ while it supplies the charge. At constant temperature and voltage, the quantity that reaches a minimum is
\begin{equation}
G(\sigma,P)=W(\sigma,P)-V\sigma .
\label{eq:g}
\end{equation}
$W$ is a sum of squares with positive coefficients, and it vanishes only at $\sigma=P=0$. Hence $G$ has one stationary point, and this point is its minimum. Setting the derivative with respect to $P$ to zero gives
\begin{equation}
\frac{\sigma-P}{\varepsilon_g}=\frac{P}{\chi\varepsilon_0}
\quad\Longrightarrow\quad
\sigma=\frac{\varepsilon_g+\chi\varepsilon_0}{\chi\varepsilon_0}\,P .
\label{eq:dp}
\end{equation}
The left-hand equation is the slow response law \eqref{eq:slow}, which appears here as a result. The derivative with respect to $\sigma$ gives
\begin{equation}
\frac{t_g(\sigma-P)}{\varepsilon_g}+\frac{t_o\sigma}{\varepsilon_{ox}}=V .
\label{eq:ds}
\end{equation}
Use \eqref{eq:dp} in both terms:
\begin{equation}
\frac{P}{\chi\varepsilon_0}
\left[t_g+\frac{(\varepsilon_g+\chi\varepsilon_0)t_o}{\varepsilon_{ox}}\right]=V .
\label{eq:penergy}
\end{equation}
Multiplication by $\chi\varepsilon_0\varepsilon_{ox}$ and division by the resulting bracket give
\begin{equation}
P=\frac{\chi\varepsilon_0\varepsilon_{ox}V}{\varepsilon_{ox}t_g+(\varepsilon_g+\chi\varepsilon_0)t_o} .
\label{eq:pmin}
\end{equation}

\paragraph{Pause and predict.} During the reading, which of the two variables may still change, and what value must it have at flat band?

$P$ is frozen and $\sigma$ is free. Adding charge $d\sigma$ at terminal voltage $V_r$ costs work $V_r\,d\sigma$, which equals the change of $W$ at fixed $P$. Therefore
\begin{equation}
V_r(\sigma)=\left(\frac{\partial W}{\partial\sigma}\right)_P
=\frac{t_g(\sigma-P)}{\varepsilon_g}+\frac{t_o\sigma}{\varepsilon_{ox}} .
\label{eq:vr}
\end{equation}
At flat band the silicon is uncharged, so $\sigma=0$ and
\begin{equation}
\Delta V_{FB}=V_r(0)=-\frac{P\,t_g}{\varepsilon_g} .
\label{eq:energyread}
\end{equation}
With \eqref{eq:pmin} this is again \eqref{eq:target}.

\subsection*{What each route assumes}

\textbf{Both routes} assume uniform plane layers, Gauss's law, the absence of free charge and leakage in the dielectrics, and a polarisation that starts at zero, saturates under stress and stays frozen during the reading. They also use one value of $\varepsilon_g$ for stress and reading.

\textbf{Route 1} takes the linear response law \eqref{eq:slow} and the addition of voltage drops \eqref{eq:sum} as premises. It needs no energy function for the slow polarisation.

\textbf{Route 2} assumes that such an energy function exists, that it is quadratic with a constant coefficient, and that the stress at constant temperature and voltage lasts until $G$ is at its minimum. The response law and the voltage sum then follow from the minimum.

\subsection*{Test your grasp with two limits}

\paragraph{Pause and predict.} What remains of the shift when the oxide becomes very thin? What happens when $\chi$ becomes very large at fixed oxide thickness?

\begin{equation}
\lim_{t_o\to0}\Delta V_{FB}=-\frac{\chi\varepsilon_0}{\varepsilon_g}V,
\qquad
\lim_{\chi\to\infty}\Delta V_{FB}=-\frac{\varepsilon_{ox}t_g}{\varepsilon_gt_o}V .
\label{eq:limits}
\end{equation}
In the first limit the whole stress lies across the glass. In the second the glass field tends to zero, the whole stress lies across the oxide, and $P$ tends to the oxide displacement $\varepsilon_{ox}V/t_o$. The shift remains finite.

\subsection*{Worked case}

Take 100~nm of PSG on 100~nm of oxide, stressed at plus and minus 20~V across the stack. The model needs three more parameters. Assumed values are a relative permittivity of 4.5 for the glass, 4 for the oxide, and a slow susceptibility $\chi$ of 0.5. The numbers below belong to this model.

For positive stress, \eqref{eq:eg} gives a saturated glass field of 0.0889~V/nm. The glass carries 8.89~V of the stress and the oxide carries 11.1~V. The frozen polarisation is 0.394~mC/m$^2$.

\paragraph{Pause and predict.} Give the sign of the shift for each stress polarity before reading on.

\begin{center}
\begin{tabular}{lc}
Stress across the stack & $\Delta V_{FB}$ (V) \\
\hline
plus 20~V & $-0.988$ \\
minus 20~V & $0.988$
\end{tabular}
\end{center}

If the initial glass field had been used in place of the saturated one, the result for positive stress would have been $-1.05$~V. The magnitude is then too large, because the transfer of voltage to the oxide has been left out.

\subsection*{How the signature differs from ion drift}

Equation \eqref{eq:target} is linear in $V$. Reversing the stress reverses the shift at equal magnitude, and halving the stress halves it.

Compare a model oxide film of thickness $t_o$ without glass, in which positive mobile ions form a sheet of charge $Q$ per area at distance $x$ from the gate. At flat band the silicon is uncharged, so the gate carries $-Q$. The field is $-Q/\varepsilon_{ox}$ between gate and sheet, and zero beyond the sheet. The ions contribute
\begin{equation}
V_{ion}(x)=-\frac{Q\,x}{\varepsilon_{ox}} .
\label{eq:ion}
\end{equation}

\paragraph{Pause and predict.} Let all ions start at the gate, and let each stress last until drift is complete. What shifts follow for the two polarities?

Positive stress moves the sheet to $x=t_o$ and gives $-Qt_o/\varepsilon_{ox}$. Negative stress leaves it at $x=0$ and gives no shift. Neither value contains $V$. In this model, completed ion drift is one-sided and independent of the size of the stress, whereas the saturated polarisation shift is odd in the stress and proportional to it.